# Fitting U_d and U_p to a hybrid by Bayesian optimization: verification in Python

```python
"""
Result under test: in a closed-shell p-d chain with +U on d and p, all bands
relative to the valence top depend on U_d, U_p only through
  D(S) = d-p_sigma level splitting, S = U_d + U_p, and W = U_p * n,
where n is the d occupation per spin. A gap fit therefore leaves a curve of
solutions; a band fit selects a point, with sensitivity 1/n.
The reference is a model hybrid with on-site and intersite Fock exchange.
Gaussian-process Bayesian optimization (BO) minimizes
  J = (1-lam)*(gap error)^2 + lam*(mean squared band error).
Energies are in eV; k is in units of the inverse lattice constant.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import brentq, minimize
from scipy.special import ellipk
from scipy.stats import multivariate_normal, norm

DELTA, HOP, OFFSET, T_PI = 3.0, 1.5, 1.0, 0.2
ALPHA, I_D, I_P, V_PD = 0.25, 12.0, 16.0, 4.0
N_K, BOX, NUGGET = 32, 10.0, 1e-10
K = 2 * np.pi * np.arange(N_K) / N_K
PHASE = np.exp(-1j * K)
SHIFT = OFFSET + 2 * T_PI


def solve(u_d, u_p, v_x=0.0, delta=DELTA, hop=HOP):
    """Self-consistent bands; density = n_d, n_p, right bond, left bond."""
    density = np.array([0.1, 0.9, 0.0, 0.0])
    ham = np.zeros((N_K, 2, 2), complex)
    for _ in range(300):
        n_d, n_p, right, left = density
        ham[:, 0, 0] = delta + u_d * (0.5 - n_d)
        ham[:, 1, 1] = u_p * (0.5 - n_p)
        ham[:, 0, 1] = hop - v_x * right + (-hop - v_x * left) * PHASE
        ham[:, 1, 0] = ham[:, 0, 1].conj()
        energy, vec = np.linalg.eigh(ham)
        d, p = vec[:, 0, 0], vec[:, 1, 0]
        bond = d * p.conj()
        new = np.array([np.mean(abs(d)**2), np.mean(abs(p)**2),
                        np.mean(bond).real,
                        np.mean(bond * PHASE.conj()).real])
        change = np.max(abs(new - density))
        density = new
        if change < 1e-12:
            break
    assert change < 1e-12
    pi_band = OFFSET - u_p / 2 + 2 * T_PI * np.cos(K)
    top = pi_band.max()
    assert top > energy[:, 0].max() and energy[:, 1].min() > top
    bands = np.array([pi_band, energy[:, 0], energy[:, 1]]) - top
    return bands, bands[2].min(), density


def levels(bands):
    """Splitting D and offset W read from the zone-centre energies."""
    return np.array([bands[2, 0] - bands[1, 0], bands[1, 0] + SHIFT])


def covalency(split):
    return 0.5 * (1 - 2 / np.pi * ellipk(-16 * HOP**2 / split**2))


def total_u(split):
    return (split - DELTA) / (0.5 - covalency(split))


def objective(u, ref, lam):
    bands, gap, _ = solve(u[0], u[1])
    return ((1 - lam) * (gap - ref[1])**2
            + lam * np.mean((bands - ref[0])**2))


def hessian(fun, x, h=0.05):
    e = np.eye(2) * h
    out = np.empty((2, 2))
    for i in range(2):
        for j in range(2):
            out[i, j] = (fun(x + e[i] + e[j]) - fun(x + e[i] - e[j])
                         - fun(x - e[i] + e[j])
                         + fun(x - e[i] - e[j])) / (4 * h * h)
    return out


# Gaussian process with squared-exponential correlation
def corr(a, b, length):
    dist2 = np.sum((a[:, None, :] - b[None, :, :])**2, axis=2)
    return np.exp(-dist2 / (2 * length**2))


def train(x, y, length):
    mean = y.mean()
    factor = cho_factor(corr(x, x, length) + NUGGET * np.eye(len(y)),
                        lower=True)
    weights = cho_solve(factor, y - mean)
    amp2 = max((y - mean) @ weights / len(y), 1e-20)
    evidence = (-0.5 * len(y) * (np.log(2 * np.pi * amp2) + 1)
                - np.log(np.diag(factor[0])).sum())
    return evidence, length, factor, weights, amp2, mean


def predict(x, model, new):
    _, length, factor, weights, amp2, mean = model
    cross = corr(new, x, length)
    var = amp2 * (1 - np.sum(cross.T * cho_solve(factor, cross.T), axis=0))
    return mean + cross @ weights, np.sqrt(np.maximum(var, 1e-16))


def improvement(mu, sd, best):
    z = (best - mu) / sd
    return (best - mu) * norm.cdf(z) + sd * norm.pdf(z)


LENGTHS = np.array([1.0, 1.5, 2.2, 3.2, 4.5, 6.0, 8.0, 10.0])


def bayes_opt(fun, dim, seed, n_init, n_total):
    rng = np.random.default_rng(seed)
    x = rng.uniform(0, BOX, (n_init, dim))
    y = np.array([fun(v) for v in x])
    while len(y) < n_total:
        model = max((train(x, y, ell) for ell in LENGTHS),
                    key=lambda m: m[0])
        near = x[np.argmin(y)] + 0.4 * rng.normal(size=(500, dim))
        cand = np.vstack([rng.uniform(0, BOX, (1000, dim)),
                          np.clip(near, 0, BOX)])
        mu, sd = predict(x, model, cand)
        chosen = cand[np.argmax(improvement(mu, sd, y.min()))]
        x = np.vstack([x, chosen])
        y = np.append(y, fun(chosen))
    return x[np.argmin(y)], y.min()


# Hybrid potential tested against derivatives of its energy functional
def hybrid_energy(delta, hop):
    _, _, (nd, n_p, right, left) = solve(ALPHA * I_D, ALPHA * I_P,
                                         ALPHA * V_PD, delta, hop)
    fock = (-0.5 * (I_D * nd**2 + I_P * n_p**2)
            - V_PD * (right**2 + left**2))
    semilocal = -0.5 * (I_D * nd + I_P * n_p)
    return (delta * nd + 2 * hop * (right - left)
            + ALPHA * (fock - semilocal))


u_onsite = np.array([ALPHA * I_D, ALPHA * I_P])
ref = solve(*u_onsite, ALPHA * V_PD)
step = 1e-3
slope_delta = (hybrid_energy(DELTA + step, HOP)
               - hybrid_energy(DELTA - step, HOP)) / (2 * step)
slope_hop = (hybrid_energy(DELTA, HOP + step)
             - hybrid_energy(DELTA, HOP - step)) / (2 * step)
assert abs(slope_delta - ref[2][0]) < 1e-6
assert abs(slope_hop - 2 * (ref[2][2] - ref[2][3])) < 1e-6

# Closed formulas and inversion against self-consistent diagonalization
for u_d, u_p in [(1.0, 2.0), (3.0, 4.0), (7.0, 1.0), (2.0, 8.0)]:
    bands, gap, dens = solve(u_d, u_p)
    split = brentq(lambda q: q - DELTA
                   - (u_d + u_p) * (0.5 - covalency(q)), 2.0, 20.0)
    n = covalency(split)
    root = np.sqrt(split**2 / 4 + 4 * HOP**2 * np.sin(K / 2)**2)
    middle = u_p * n - SHIFT + split / 2
    assert abs(n - dens[0]) < 1e-9
    assert np.allclose(bands[1], middle - root, atol=1e-8)
    assert np.allclose(bands[2], middle + root, atol=1e-8)
    assert abs(gap - (split + u_p * n - SHIFT)) < 1e-8
    d_read, w_read = levels(bands)
    up_read = w_read / covalency(d_read)
    assert abs(up_read - u_p) < 1e-6
    assert abs(total_u(d_read) - up_read - u_d) < 1e-6

# Equal sums: sigma bands coincide up to a shift, three-band sets do not
first, second = solve(2.0, 5.0)[0], solve(5.0, 2.0)[0]
sigma_diff = np.max(abs((first[1:] - first[1].max())
                        - (second[1:] - second[1].max())))
full_diff = np.max(abs(first - second))
assert sigma_diff < 1e-9 and full_diff > 0.1

# Jacobian of (D, W), by differences and by the analytic response
jac = np.column_stack([
    (levels(solve(*(u_onsite + e))[0])
     - levels(solve(*(u_onsite - e))[0])) / (2 * step)
    for e in np.eye(2) * step])
split0 = levels(solve(*u_onsite)[0])[0]
n0 = covalency(split0)
sin2 = np.sin(K / 2)**2
dn_dd = -HOP**2 * np.mean(sin2 / (split0**2 / 4 + 4 * HOP**2 * sin2)**1.5)
d_prime = (0.5 - n0) / (1 + u_onsite.sum() * dn_dd)
assert abs(np.linalg.det(jac) - n0 * d_prime) < 1e-6

# Gaussian-process formulas by independent routes
x_test = np.array([[1., 1.], [4., 2.], [8., 1.], [2., 6.], [6., 7.], [9., 9.]])
y_test = np.array([2.0, 0.7, 1.5, 0.4, 1.1, 3.0])
new = np.array([[4.5, 4.5]])
model = train(x_test, y_test, 2.2)
mu, sd = predict(x_test, model, new)
all_x = np.vstack([x_test, new])
joint = model[4] * (corr(all_x, all_x, 2.2)
                    + np.diag([NUGGET] * len(y_test) + [0.0]))
precision = np.linalg.inv(joint)
mu_check = y_test.mean() - (precision[-1, :-1]
                            @ (y_test - y_test.mean())) / precision[-1, -1]
assert abs(mu[0] - mu_check) < 1e-8
assert abs(sd[0]**2 - 1 / precision[-1, -1]) < 1e-8
density = multivariate_normal(np.full(6, y_test.mean()), joint[:-1, :-1])
assert abs(model[0] - density.logpdf(y_test)) < 1e-7
best = 0.4
ei_quad = quad(lambda f: (best - f) * norm.pdf(f, mu[0], sd[0]),
               min(best, mu[0]) - 12 * sd[0], best, limit=200)[0]
assert abs(improvement(mu, sd, best)[0] - ei_quad) < 1e-7

print("Model parameters, eV: Delta, t, c, t_pi =", DELTA, HOP, OFFSET, T_PI)
print("Hybrid: alpha =", ALPHA, "; I_d, I_p, V_pd (eV) =", I_D, I_P, V_PD)
print("k points =", N_K, "; search range of each U (eV) = 0 to", BOX)
print(f"On-site alpha*I_d, alpha*I_p: {u_onsite[0]:.3f}, {u_onsite[1]:.3f} eV")
base = solve(0.0, 0.0)
d_ref, w_ref = levels(ref[0])
print(f"Baseline gap {base[1]:.4f} eV, d occupation {base[2][0]:.4f}")
print(f"Hybrid gap {ref[1]:.4f} eV, d occupation {ref[2][0]:.4f}")
print(f"Hybrid D {d_ref:.4f} eV, W {w_ref:.4f} eV")
hop_ref = HOP - ALPHA * V_PD * ref[2][2]
print(f"Hybrid effective hopping {hop_ref:.4f} eV")
print(f"Equal S=7 eV: sigma-only max difference {sigma_diff:.1e} eV")
print(f"Equal S=7 eV: three-band max difference {full_diff:.4f} eV")
print(f"At on-site U: n {n0:.4f}, D' {d_prime:.4f}, det {n0*d_prime:.5f}")

# One-parameter gap fit
u_single = total_u(ref[1] + SHIFT)
bo_single, _ = bayes_opt(lambda v: objective([v[0], 0.0], ref, 0.0),
                         1, 10, 4, 16)
assert abs(bo_single[0] - u_single) < 0.05
print(f"U_p=0 gap fit: formula U_d {u_single:.4f} eV, "
      f"BO {bo_single[0]:.4f} eV (16 runs)")

# Exact gap curve, tested by the self-consistent gap
print("Gap curve: U_p (eV), U_d (eV), gap error (eV), rms band error (eV)")
for u_p in [0.0, 2.0, 4.0, 6.0]:
    split = brentq(lambda q: q + u_p * covalency(q) - SHIFT - ref[1],
                   2.0, 20.0)
    u_d = total_u(split) - u_p
    bands, gap, _ = solve(u_d, u_p)
    assert abs(gap - ref[1]) < 1e-8
    rms = np.sqrt(np.mean((bands - ref[0])**2))
    print(f"  {u_p:.1f}  {u_d:.4f}  {gap-ref[1]:.1e}  {rms:.4f}")
    if u_p == 4.0:
        curve_point = np.array([u_d, u_p])
gap_hess = hessian(lambda v: objective(v, ref, 0.0), curve_point)
gap_eig = np.linalg.eigvalsh(gap_hess)
grad = np.array([(solve(*(curve_point + e))[1]
                  - solve(*(curve_point - e))[1]) / (2 * step)
                 for e in np.eye(2) * step])
assert abs(gap_eig[0]) < 1e-3 * gap_eig[1]
assert abs(gap_eig[1] / (2 * grad @ grad) - 1) < 0.01
print(f"Gap Hessian at U_p=4 eV: {gap_eig[0]:.1e}, {gap_eig[1]:.4f}")

# Direct minimum of the combined objective and a global grid check
options = {"xatol": 1e-5, "fatol": 1e-12, "maxiter": 500}
fits = [minimize(objective, start, args=(ref, 0.5), method="Nelder-Mead",
                 options=options) for start in ([6.0, 2.0], [2.0, 6.0])]
assert all(f.success for f in fits)
assert np.max(abs(fits[0].x - fits[1].x)) < 1e-3
u_fit, j_fit = fits[0].x, fits[0].fun
assert np.all(u_fit > 0) and np.all(u_fit < BOX)
grid = np.linspace(0, BOX, 21)
assert min(objective([a, b], ref, 0.5)
           for a in grid for b in grid) >= j_fit - 1e-10
fit = solve(*u_fit)
d_fit, w_fit = levels(fit[0])
n_fit = fit[2][0]
hartree = physical_constants["Hartree energy in eV"][0]
print(f"Combined fit: U_d {u_fit[0]:.4f}, U_p {u_fit[1]:.4f} eV")
print(f"  in hartree: {u_fit[0]/hartree:.5f}, {u_fit[1]/hartree:.5f}")
print(f"  J {j_fit:.6f} eV^2, gap {fit[1]:.4f} eV, n {n_fit:.4f}")
print(f"  D {d_fit:.4f} eV, W {w_fit:.4f} eV")
print(f"  rms band error {np.sqrt(np.mean((fit[0]-ref[0])**2)):.4f} eV")

# Exact parabola at fixed S and the resulting parameter tolerance
transfer = np.array([-1.0, 1.0])
values = [objective(u_fit + s * transfer, ref, 0.5) for s in (-1.5, 0, 1.5)]
curvature = (values[0] - 2 * values[1] + values[2]) / 1.5**2
assert abs(curvature - 5 * n_fit**2 / 3) < 1e-7
eig = np.linalg.eigvalsh(hessian(lambda v: objective(v, ref, 0.5), u_fit))
assert 0 < eig[0] <= 5 * n_fit**2 / 6 + 1e-6
tolerance = 0.05**2
width = np.sqrt(6 * tolerance / 5) / n_fit
rise = objective(u_fit + width * transfer, ref, 0.5) - j_fit
assert abs(rise - tolerance) < 1e-5
print(f"Combined Hessian eigenvalues: {eig[0]:.6f}, {eig[1]:.4f}")
print(f"  soft bound 5n^2/6 = {5*n_fit**2/6:.6f}; ratio {eig[1]/eig[0]:.1f}")
print(f"J rise {tolerance:.4f} eV^2 at fixed S: U_p +/- {width:.4f} eV")

# Control without intersite exchange, then a zone-centre-only match
control_ref = solve(*u_onsite)
control = minimize(objective, [6.0, 2.0], args=(control_ref, 0.5),
                   method="Nelder-Mead", options=options)
assert np.max(abs(control.x - u_onsite)) < 1e-3
print(f"Control V_pd=0: U_d {control.x[0]:.4f}, U_p {control.x[1]:.4f} eV")
up_gamma = w_ref / covalency(d_ref)
ud_gamma = total_u(d_ref) - up_gamma
gamma_bands, gamma_gap, _ = solve(ud_gamma, up_gamma)
assert np.allclose(gamma_bands[:, 0], ref[0][:, 0], atol=1e-8)
gamma_rms = np.sqrt(np.mean((gamma_bands - ref[0])**2))
print(f"Zone-centre match: U_d {ud_gamma:.4f}, U_p {up_gamma:.4f} eV")
print(f"  gap {gamma_gap:.4f} eV, rms band error {gamma_rms:.4f} eV")

# Repeated BO distinguishes a small objective from a determined parameter
for lam, budget, name in [(0.0, 30, "gap only"), (0.5, 40, "gap+bands")]:
    print(f"BO {name}, {budget} runs: seed, U_d, U_p (eV), excess J (eV^2)")
    points = []
    for seed in range(5):
        u, value = bayes_opt(lambda v: objective(v, ref, lam),
                             2, seed, 8, budget)
        excess = value - (j_fit if lam > 0 else 0.0)
        assert -1e-9 < excess < 0.1**2
        points.append(u)
        print(f"  {seed}  {u[0]:.4f}  {u[1]:.4f}  {excess:.2e}")
    spread = np.ptp(np.array(points), axis=0)
    print(f"  spread U_d {spread[0]:.4f}, U_p {spread[1]:.4f} eV")
    if lam == 0.0:
        assert spread.max() > 1.0

print("all assertions hold")
```

Output:

```
Model parameters, eV: Delta, t, c, t_pi = 3.0 1.5 1.0 0.2
Hybrid: alpha = 0.25 ; I_d, I_p, V_pd (eV) = 12.0 16.0 4.0
k points = 32 ; search range of each U (eV) = 0 to 10.0
On-site alpha*I_d, alpha*I_p: 3.000, 4.000 eV
Baseline gap 1.6000 eV, d occupation 0.1787
Hybrid gap 4.7909 eV, d occupation 0.1030
Hybrid D 5.7787 eV, W 0.4122 eV
Hybrid effective hopping 1.7094 eV
Equal S=7 eV: sigma-only max difference 1.8e-15 eV
Equal S=7 eV: three-band max difference 0.2533 eV
At on-site U: n 0.0844, D' 0.4810, det 0.04061
U_p=0 gap fit: formula U_d 7.5826 eV, BO 7.5824 eV (16 runs)
Gap curve: U_p (eV), U_d (eV), gap error (eV), rms band error (eV)
  0.0  7.5826  -6.0e-12  0.1990
  2.0  5.2436  -3.7e-12  0.1520
  4.0  2.8738  -1.7e-12  0.1499
  6.0  0.4650  -2.0e-13  0.2054
Gap Hessian at U_p=4 eV: 5.0e-08, 0.9462
Combined fit: U_d 4.1068, U_p 3.0373 eV
  in hartree: 0.15092, 0.11162
  J 0.009254 eV^2, gap 4.8308 eV, n 0.0831
  D 5.9784 eV, W 0.2524 eV
  rms band error 0.1300 eV
Combined Hessian eigenvalues: 0.000906, 0.6376
  soft bound 5n^2/6 = 0.005754; ratio 703.5
J rise 0.0025 eV^2 at fixed S: U_p +/- 0.6591 eV
Control V_pd=0: U_d 3.0000, U_p 4.0000 eV
Zone-centre match: U_d 1.9910, U_p 4.7372 eV
  gap 4.7909 eV, rms band error 0.1645 eV
BO gap only, 30 runs: seed, U_d, U_p (eV), excess J (eV^2)
  0  5.3138  1.9414  2.93e-07
  1  5.4900  1.7893  4.25e-07
  2  4.6785  2.4787  1.99e-07
  3  7.4882  0.0804  1.85e-07
  4  1.9762  4.7496  2.56e-09
  spread U_d 5.5120, U_p 4.6692 eV
BO gap+bands, 40 runs: seed, U_d, U_p (eV), excess J (eV^2)
  0  4.0988  3.0472  1.86e-06
  1  4.0775  3.0620  6.70e-07
  2  4.1448  3.0057  1.11e-06
  3  4.0757  3.0599  2.94e-06
  4  4.1182  3.0269  2.30e-07
  spread U_d 0.0690, U_p 0.0563 eV
all assertions hold
```
